\section*{Ion--ion resonance density for striations}

\subsection*{Statement}

A slab contains singly charged positive ions of mass $M_+$ and negative ions of mass $M_-$, each species with number density $n$. The ions are cold and collisionless, and the electrons carry no current. Fields and motions lie along $x$. The total current density, conduction plus displacement, is $j(t)=J\cos\omega t$, where $J>0$ is a peak amplitude. SI units are used, and $e>0$ is the elementary charge.

The electric field at the drive frequency has the peak amplitude
\begin{equation}
|E|=\frac{J}{\omega\varepsilon_0\left|1-\omega_{ii}^2/\omega^2\right|},
\qquad
\omega_{ii}^2=\frac{e^2n}{\varepsilon_0}\left(\frac1{M_+}+\frac1{M_-}\right)=\frac{e^2n}{\varepsilon_0\mu},
\label{field}
\end{equation}
with the reduced mass $\mu=M_+M_-/(M_++M_-)$. At fixed $J$ it diverges at the ion--ion resonance density
\begin{equation}
n_r=\frac{\varepsilon_0\mu\omega^2}{e^2}.
\label{nr}
\end{equation}

In the limit of weak drive this density is also the striation threshold of the model. To state this, let
\begin{equation}
y=\frac{n}{n_r}=\frac{\omega_{ii}^2}{\omega^2},\qquad
E_0=\frac{J}{\omega\varepsilon_0},\qquad
M=M_++M_- .
\label{defs}
\end{equation}
A small density perturbation, common to both species and proportional to $e^{ikx+\gamma t}$, is called slow if $|\gamma|$ is small against $\omega$, $\omega_{ii}$ and $|\omega-\omega_{ii}|$. It then obeys
\begin{equation}
\gamma^2=\frac{k^2\varepsilon_0E_0^2}{2Mn_r}\,\frac{y}{(y-1)^3}.
\label{growth}
\end{equation}
For $n<n_r$ the right side is negative and the perturbation oscillates. For $n>n_r$ it is positive and one of the two roots grows, so that a periodic density pattern builds up. At fixed $n\ne n_r$ the rate $|\gamma|$ is proportional to $kE_0$, so the perturbation is slow if $kE_0$ is small enough. In the limit $kE_0\to0$ the resonance estimate for the onset of striations is therefore $n=n_r$.

\subsection*{Values for chlorine at 6.78 MHz}

The ions are Cl$_2^+$ with the given mass 70.9 u and Cl$^-$ with the given mass 35.45 u. Their reduced mass is 23.6 u. The angular frequency is 4.26 × 10⁷ s$^{-1}$, and equation \eqref{nr} gives
\begin{center}
$n_r=$ 2.46 × 10¹⁰ cm$^{-3}$.
\end{center}
Since $n_r\propto\omega^2$, doubling the drive frequency multiplies this density by four.

For an assumed current amplitude of 5 A\,m$^{-2}$ the field scale $E_0$ is 13.3 kV\,m$^{-1}$. The table follows from equation \eqref{field}. The last column gives the sign of $1-y$, which is the sign of $E(t)$ relative to $\sin\omega t$.

\begin{center}
\begin{tabular}{cccc}
$n/n_r$ & $n$ (cm$^{-3}$) & $|E|$ (kV\,m$^{-1}$) & sign\\
\hline
0.5 & 1.23 × 10¹⁰ & 26.5 & $+$\\
0.9 & 2.21 × 10¹⁰ & 133 & $+$\\
1.1 & 2.70 × 10¹⁰ & 133 & $-$\\
2.0 & 4.91 × 10¹⁰ & 13.3 & $-$
\end{tabular}
\end{center}

For $n=2n_r$ and an assumed striation period $2\pi/k$ of 1 cm, equation \eqref{growth} gives a growth rate of 3.76 × 10⁵ s$^{-1}$. Its ratio to $|\omega-\omega_{ii}|$ is 0.0213. The oscillation amplitude of the lighter ion, multiplied by $k$, is 0.0125. Both ratios are below one tenth, which supports the separation of fast and slow motion used in the proofs.

\subsection*{First derivation: phasors and momentum flux}

\paragraph{Fast response.}
Write each quantity at the drive frequency as the real part of a complex amplitude times $e^{-i\omega t}$. The current amplitude is then the real number $J$. The linear momentum equations of the two cold ion fluids are
\begin{equation}
-i\omega M_+u_+=eE,\qquad -i\omega M_-u_-=-eE .
\end{equation}
Their solutions are
\begin{equation}
u_+=\frac{ieE}{M_+\omega},\qquad u_-=-\frac{ieE}{M_-\omega}.
\label{velocities}
\end{equation}
The velocities are opposite, but so are the charges, and the two currents add:
\begin{equation}
J_i=en(u_+-u_-)=\frac{ie^2n}{\omega}\left(\frac1{M_+}+\frac1{M_-}\right)E
=\frac{i\varepsilon_0\omega_{ii}^2}{\omega}E .
\end{equation}
The displacement current is $-i\omega\varepsilon_0E$. Its sign is opposite to that of the ion current. The sum is the prescribed current,
\begin{equation}
J=-i\omega\varepsilon_0\left(1-\frac{\omega_{ii}^2}{\omega^2}\right)E .
\label{total}
\end{equation}
Solving for the field gives
\begin{equation}
E=\frac{iJ}{\omega\varepsilon_0(1-\omega_{ii}^2/\omega^2)} ,
\label{phasor}
\end{equation}
whose modulus is equation \eqref{field}. At $\omega_{ii}=\omega$ the ion and displacement currents cancel for any $E$, and equation \eqref{total} has no solution with $J\ne0$. Setting $e^2n/(\varepsilon_0\mu)=\omega^2$ gives equation \eqref{nr}.

\paragraph{Local form.}
Let the density depend on $x$ and vary in time at a rate small against $\omega$ and $|\omega-\omega_{ii}|$. Charge conservation and Gauss's law give $\partial j/\partial x=0$, so $J$ is the same at each $x$. The linear momentum equations contain no space derivative, because the ions are cold and have no zeroth-order flow. Equation \eqref{phasor} thus holds at each $x$ with the local density, and
\begin{equation}
|E(x)|^2=\frac{E_0^2}{[1-y(x)]^2}.
\label{local}
\end{equation}

\paragraph{Mean momentum flux.}
Add the momentum equations of both fluids in conservation form. The electric force density is $\rho E$, where $\rho$ is the charge density. Gauss's law turns it into $\partial(\varepsilon_0E^2/2)/\partial x$. Averaged over a drive period, the sum reads
\begin{equation}
\frac{\partial G}{\partial t}+\frac{\partial\Pi}{\partial x}=0,\qquad
\Pi=n\left(M_+\langle u_+^2\rangle+M_-\langle u_-^2\rangle\right)-\frac{\varepsilon_0}{2}\langle E^2\rangle ,
\end{equation}
where $G$ is the mean mass flux. Terms beyond second order in the fast amplitudes, and the square of the slow velocity, have been dropped. From equation \eqref{velocities},
\begin{equation}
n\left(M_+\langle u_+^2\rangle+M_-\langle u_-^2\rangle\right)
=\frac{e^2n|E|^2}{2\mu\omega^2}=\frac{\varepsilon_0y|E|^2}{2}.
\end{equation}
Since $\langle E^2\rangle=|E|^2/2$, equation \eqref{local} leads to
\begin{equation}
\Pi=\frac{\varepsilon_0|E|^2}{4}(2y-1)=\frac{\varepsilon_0E_0^2}{4}\,\frac{2y-1}{(1-y)^2}.
\label{flux}
\end{equation}
The mean momentum flux is a function of the local density, as the pressure of a barotropic gas is. Its slope is
\begin{equation}
\frac{d\Pi}{dn}=\frac{\varepsilon_0E_0^2}{4n_r}\,
\frac{2(1-y)+2(2y-1)}{(1-y)^3}
=\frac{\varepsilon_0E_0^2}{2n_r}\,\frac{y}{(1-y)^3}.
\label{slope}
\end{equation}

\paragraph{Stability.}
Let the slow densities of the two species be equal. Mass conservation then reads $M\,\partial n/\partial t+\partial G/\partial x=0$. Eliminating $G$ and linearising about a uniform slab at rest gives
\begin{equation}
M\frac{\partial^2\delta n}{\partial t^2}=\frac{d\Pi}{dn}\,\frac{\partial^2\delta n}{\partial x^2}.
\end{equation}
For $\delta n\propto e^{ikx+\gamma t}$ this is $M\gamma^2=-k^2\,d\Pi/dn$. With equation \eqref{slope} it becomes equation \eqref{growth}. Below $n_r$ the slope is positive and compression is resisted. Above $n_r$ the slope is negative, and compression draws in more ions. This completes the first proof.

\subsection*{Second derivation: displaced slabs and ion orbits}

\paragraph{Lagrangian.}
Place the slab between two plane electrodes and follow the ions instead of a velocity field. Let $x_+(t)$ and $x_-(t)$ be the rigid displacements of the positive and negative ion slabs, both small against the slab thickness. The left electrode carries the charge $D(t)$ per unit area and the right one carries $-D(t)$. The drive prescribes $\dot D=J\cos\omega t$. The relative displacement produces the polarisation $en(x_+-x_-)$, so the interior field is
\begin{equation}
E=\frac{D-en(x_+-x_-)}{\varepsilon_0}.
\label{gauss}
\end{equation}
At given electrode charge, the field energy acts as a potential energy for the displacements. The Lagrangian per unit volume is
\begin{equation}
\mathcal L=\frac n2\left(M_+\dot x_+^2+M_-\dot x_-^2\right)-\frac{[D-en(x_+-x_-)]^2}{2\varepsilon_0}.
\end{equation}
The two Euler--Lagrange equations are
\begin{equation}
M_+\ddot x_+=eE,\qquad M_-\ddot x_-=-eE,
\label{el}
\end{equation}
with $E$ from equation \eqref{gauss}.

\paragraph{Normal modes.}
For $D=0$ the equations have the form $\ddot{\mathbf x}=-K\mathbf x$, with
\begin{equation}
K=\frac{e^2n}{\varepsilon_0}
\begin{pmatrix}1/M_+&-1/M_+\\-1/M_-&1/M_-\end{pmatrix},
\qquad
\det(K-\lambda\mathbf 1)=\lambda(\lambda-\omega_{ii}^2).
\end{equation}
The root $\lambda=0$ is a common displacement, which produces no field. The root $\lambda=\omega_{ii}^2$ is the ion--ion oscillation, in which $M_+x_++M_-x_-=0$. The resonance frequency thus appears as an eigenvalue, before any drive is applied.

\paragraph{Driven motion.}
Divide equations \eqref{el} by the masses and subtract. The relative displacement $s=x_+-x_-$ obeys $\mu\ddot s=eE$. Differentiating equation \eqref{gauss} twice and inserting this result gives
\begin{equation}
\ddot E+\omega_{ii}^2E=\frac{\ddot D}{\varepsilon_0}=-\frac{J\omega}{\varepsilon_0}\sin\omega t .
\label{osc}
\end{equation}
Let the ions start from rest without displacement, with $D(0)=0$. Then $E(0)=0$ and $\dot E(0)=J/\varepsilon_0$. For $\omega\ne\omega_{ii}$ the solution is
\begin{equation}
E(t)=\frac{J}{\varepsilon_0(\omega^2-\omega_{ii}^2)}
\left(\omega\sin\omega t-\omega_{ii}\sin\omega_{ii}t\right).
\label{start}
\end{equation}
The first term is the part at the drive frequency. It equals $A\sin\omega t$ with
\begin{equation}
A=\frac{J\omega}{\varepsilon_0(\omega^2-\omega_{ii}^2)}=\frac{E_0}{1-y},
\label{amplitude}
\end{equation}
and $|A|$ is equation \eqref{field}. For $\omega=\omega_{ii}$ the solution with the same initial values is
\begin{equation}
E(t)=\frac{E_0}{2}\left(\sin\omega t+\omega t\cos\omega t\right).
\label{secular}
\end{equation}
After $N$ full periods the field is $\pi NE_0$. It grows without bound, and the density at which this happens is equation \eqref{nr}.

\paragraph{Mean force on an ion.}
Let the density now depend on $x$ and vary in time at a rate small against $\omega$ and $|\omega-\omega_{ii}|$. Assign each ion to its oscillation centre. To first order in the displacements, the charge per unit area that has crossed the plane $x$ is $en(x)(x_+-x_-)$. The same Lagrangian density therefore applies at each $x$ with the common $D(t)$, and equation \eqref{amplitude} holds with the local density. The free oscillation at $\omega_{ii}$ is taken to be absent in this slow stage.

An ion of charge $q=\pm e$ and mass $M_\pm$, with its centre at $x$, makes the fast displacement
\begin{equation}
\xi=-\frac{qA(x)}{M_\pm\omega^2}\sin\omega t .
\end{equation}
It samples the field $A(x+\xi)\sin\omega t$. Expanded to first order in $\xi$, the mean force is
\begin{equation}
q\left\langle\xi\,\frac{dA}{dx}\sin\omega t\right\rangle
=-\frac{q^2}{2M_\pm\omega^2}A\frac{dA}{dx}
=-\frac{e^2}{4M_\pm\omega^2}\frac{dA^2}{dx}.
\label{pond}
\end{equation}
It pushes ions of either sign towards smaller field amplitude.

\paragraph{Stability.}
Let the centres of both species move together with the slow velocity $V$, which keeps their densities equal. Any slow electric field exerts opposite forces on the two ions of a pair and drops out of the sum:
\begin{equation}
M\frac{\partial V}{\partial t}=-\frac{e^2}{4\mu\omega^2}\frac{\partial A^2}{\partial x}.
\end{equation}
The linear continuity equation for the centres is $\partial\delta n/\partial t=-n\,\partial V/\partial x$. Differentiate it in time and use $e^2n/(\mu\omega^2)=\varepsilon_0y$:
\begin{equation}
\frac{\partial^2\delta n}{\partial t^2}
=\frac{\varepsilon_0y}{4M}\,\frac{dA^2}{dn}\,\frac{\partial^2\delta n}{\partial x^2},
\qquad
\frac{dA^2}{dn}=\frac{2E_0^2}{n_r(1-y)^3}.
\end{equation}
For $\delta n\propto e^{ikx+\gamma t}$ this is again equation \eqref{growth}. The orbits also show the direction of the effect. Below $n_r$ the field is strongest at the density maxima, and the mean force empties them. Above $n_r$ it is strongest at the density minima, and the mean force deepens them. This completes the second proof.

\subsection*{What each route assumes}

\paragraph{Both routes.}
The geometry is one-dimensional and the current amplitude is fixed. The ions are singly charged and cold, collide with nothing, and are neither created nor lost. The electrons carry no current. For the threshold, the slow densities of the two species are equal, the fast displacements are small against $1/k$, and $|\gamma|$ is small against $\omega$, $\omega_{ii}$ and $|\omega-\omega_{ii}|$. As $n$ approaches $n_r$, equation \eqref{growth} makes $|\gamma|$ diverge while $|\omega-\omega_{ii}|$ vanishes, so the growth law does not apply at $n_r$ or in a neighbourhood of it.

\paragraph{First route.}
The fast quantities are taken from the outset to be harmonic at $\omega$. The route requires no electrodes and no slab edges. It uses charge conservation and Gauss's law to make $J$ uniform, and it finds the slow force from the momentum balance of the whole medium. It says nothing about how the oscillation starts.

\paragraph{Second route.}
The electrode charge is prescribed. In the uniform slab each ion species moves rigidly, with displacements small against the slab thickness. Initial values are needed, and the harmonic part is then separated from the free oscillation. The slow force comes from a single orbit, expanded to first order in the displacement. In return, the route covers the resonance itself through equation \eqref{secular}, for as long as the displacements remain small.

\paragraph{If the ions collide.}
Give both species the same momentum-loss rate $\nu$ to a gas at rest. In the first route $-i\omega$ becomes $\nu-i\omega$ in the momentum equations, and with $a=\nu/\omega$
\begin{equation}
\frac{E_0^2}{|E|^2}=\left|1-\frac{y}{1+ia}\right|^2=1-\frac{2y-y^2}{1+a^2}.
\end{equation}
The right side is smallest at $y=1$ for each $a>0$. The field maximum at fixed $J$ and $\omega$ thus stays at $n_r$, with the finite height $E_0\sqrt{1+\omega^2/\nu^2}$. For an assumed rate of 5 × 10⁶ s$^{-1}$ this is 8.58 times $E_0$.

\paragraph{If electrons carry current.}
Add cold, collisionless electrons of density $n_e$ and mass $m_e$. Let the negative ions have density $n$, so that neutrality gives the positive ions the density $n+n_e$. The currents cancel when
\begin{equation}
\frac{n+n_e}{M_+}+\frac n{M_-}+\frac{n_e}{m_e}=\frac{\varepsilon_0\omega^2}{e^2},
\qquad\text{so}\qquad
n=n_r-\mu n_e\left(\frac1{m_e}+\frac1{M_+}\right).
\end{equation}
A resonance with $n>0$ requires $n_e<n_r/[\mu(1/m_e+1/M_+)]$. For the chlorine ions above this bound is 5.70 × 10⁵ cm$^{-3}$, a fraction 2.32 × 10⁻⁵ of $n_r$. With collisionless electrons, equation \eqref{nr} thus requires an electron density far below this bound.